# Field magnitude from two nitrogen-vacancy resonances at unknown field direction: a numerical check

```python
"""
Result under test: for a spin-1 centre with H/h = D Sz^2 + b.S, b = gamma*B,
and lines f1 <= f2 that both start from the lowest level,
    b^2 = (f1^2 + f2^2 - f1*f2 - D^2)/3     for every field direction.
D: zero-field splitting (MHz); b: field in frequency units (MHz);
gamma = g*mu_B/h (MHz/mT); B: field magnitude (mT); theta: angle of B to
the symmetry axis z; E: transverse strain splitting parameter (MHz).
If both lines start from the middle level, the sign of f1*f2 is reversed.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants, h

mu_B = physical_constants["Bohr magneton"][0]
r = 1 / np.sqrt(2)
Sx = r * np.array([[0, 1, 0], [1, 0, 1], [0, 1, 0]], dtype=complex)
Sy = r * np.array([[0, -1j, 0], [1j, 0, -1j], [0, 1j, 0]])
Sz = np.diag([1.0, 0.0, -1.0]).astype(complex)


def hamiltonian(D, b_vec, E=0.0):
    return (D * Sz @ Sz + b_vec[0] * Sx + b_vec[1] * Sy + b_vec[2] * Sz
            + E * (Sx @ Sx - Sy @ Sy))


def lines_from_lowest(D, b_vec, E=0.0):
    levels = np.linalg.eigvalsh(hamiltonian(D, b_vec, E))
    return levels[1] - levels[0], levels[2] - levels[0]


def recover_b(f1, f2, D, product_sign=-1):
    return np.sqrt((f1**2 + f2**2 + product_sign * f1 * f2 - D**2) / 3)


def recover_bz_squared(f1, f2, D):
    cubic = -(f1 + f2) * (2 * f1 - f2) * (2 * f2 - f1) / 9
    return (cubic + 2 * D**3 / 9 + D * recover_b(f1, f2, D)**2) / (3 * D)


def tilted(b, theta_deg, phi_deg=0.0):
    t, p = np.radians([theta_deg, phi_deg])
    return b * np.array([np.sin(t) * np.cos(p), np.sin(t) * np.sin(p), np.cos(t)])


# Symbolic traces from the spin matrices, with and without strain
d, e, x, y, z = sp.symbols("d e x y z", real=True)
sx = sp.Matrix([[0, 1, 0], [1, 0, 1], [0, 1, 0]]) / sp.sqrt(2)
sy = sp.Matrix([[0, -sp.I, 0], [sp.I, 0, -sp.I], [0, sp.I, 0]]) / sp.sqrt(2)
sz = sp.diag(1, 0, -1)
traceless = d * (sz**2 - sp.Rational(2, 3) * sp.eye(3)) + x * sx + y * sy + z * sz
strained = traceless + e * (sx**2 - sy**2)
b2 = x**2 + y**2 + z**2
assert sp.expand((strained**2).trace() - (2 * d**2 / 3 + 2 * b2 + 2 * e**2)) == 0
assert sp.expand((traceless**3).trace() - (-2 * d**3 / 9 + d * (3 * z**2 - b2))) == 0

# Random directions and strengths: diagonalization against the formulas
rng = np.random.default_rng(7)
D = 2870.0
worst_relative = 0.0
for _ in range(1500):
    direction = rng.normal(size=3)
    direction /= np.linalg.norm(direction)
    b_true = D * rng.uniform(0.01, 3.0)
    b_vec = b_true * direction
    levels = np.linalg.eigvalsh(hamiltonian(D, b_vec))
    f1, f2 = levels[1] - levels[0], levels[2] - levels[0]
    worst_relative = max(worst_relative, abs(recover_b(f1, f2, D) / b_true - 1))
    assert abs(recover_bz_squared(f1, f2, D) - b_vec[2]**2) < 1e-9 * D**2
    # both lines from the highest level: same formula
    g1, g2 = levels[2] - levels[1], levels[2] - levels[0]
    assert abs(recover_b(g1, g2, D) / b_true - 1) < 1e-8
    # both lines from the middle level: reversed product sign
    m1, m2 = levels[1] - levels[0], levels[2] - levels[1]
    assert abs(recover_b(m1, m2, D, +1) / b_true - 1) < 1e-8
    # strain raises the inferred b^2 by exactly E^2
    E_test = rng.uniform(0, 0.1) * D
    s1, s2 = lines_from_lowest(D, b_vec, E_test)
    assert abs(recover_b(s1, s2, D)**2 - b_true**2 - E_test**2) < 1e-9 * D**2
assert worst_relative < 1e-8

# Lowest level is |0>-like whenever |bz| < D, for any transverse field
smallest_weight = 1.0
for _ in range(1500):
    bz = D * rng.uniform(-0.999, 0.999)
    b_perp = D * 10**rng.uniform(-3, 0.7)
    energies, states = np.linalg.eigh(hamiltonian(D, [b_perp, 0, bz]))
    weight = abs(states[1, 0])**2
    bound = -energies[0] / (D - abs(bz) - energies[0])
    assert (1 - weight) / weight <= bound + 1e-9 and bound < 1
    smallest_weight = min(smallest_weight, weight)
assert smallest_weight > 0.5
_, states = np.linalg.eigh(hamiltonian(D, [0, 0, 1.1 * D]))
assert abs(states[1, 0])**2 < 0.5

# Worked example
g = 2.003
gamma = g * mu_B / h * 1e-9            # Hz/T -> MHz/mT
B_hidden, theta_hidden = 10.0, 55.0
b_hidden = gamma * B_hidden
b_example = tilted(b_hidden, theta_hidden, 20.0)
exact_lines = lines_from_lowest(D, b_example)
f1, f2 = np.round(exact_lines, 1)
q = f1**2 + f2**2 - f1 * f2
b = recover_b(f1, f2, D)
B = b / gamma
bz2 = recover_bz_squared(f1, f2, D)
theta = np.degrees(np.arccos(np.sqrt(bz2) / b))
b_middle = recover_b(f1, f2, D, +1)
assert b_middle < D                   # middle-level reading contradicts itself
zero_weight = abs(np.linalg.eigh(hamiltonian(D, b_example))[1][1, 0])**2
assert zero_weight > 0.5

# Error propagation, checked by central differences
slope_f1 = (2 * f1 - f2) / (6 * b)
slope_f2 = (2 * f2 - f1) / (6 * b)
slope_D = -D / (3 * b)
step = 1e-2
for formula, shift in ((slope_f1, (step, 0, 0)), (slope_f2, (0, step, 0)),
                       (slope_D, (0, 0, step))):
    args = np.array([f1, f2, D])
    numeric = (recover_b(*(args + shift)) - recover_b(*(args - shift))) / (2 * step)
    assert abs(numeric - formula) < 1e-5
rounding_bound = 0.05 * (abs(slope_f1) + abs(slope_f2)) / gamma
# 5 percent allowance covers the curvature left out of the linear bound
assert abs(B - B_hidden) <= 1.05 * rounding_bound
assert abs(theta - theta_hidden) < 0.2

# Effects the model neglects, each put into the Hamiltonian and read back
D_slope, warming = -0.074, 10.0
D_shift = D_slope * warming
bias_T = recover_b(*lines_from_lowest(D + D_shift, b_example), D) / gamma - B_hidden
bias_T_formula = D * D_shift / (3 * b_hidden) / gamma
assert abs(bias_T / bias_T_formula - 1) < 0.02   # quadratic terms remain

E = 5.0
bias_E = recover_b(*lines_from_lowest(D, b_example, E), D) / gamma - B_hidden
false_field = recover_b(*lines_from_lowest(D, np.zeros(3), E), D) / gamma
assert abs(false_field - E / gamma) < 1e-6

A_par, A_perp, gamma_N = 3.0, 3.65, -0.0043      # MHz, MHz, MHz/mT
Ix = np.array([[0, 1], [1, 0]], dtype=complex) / 2
Iy = np.array([[0, -1j], [1j, 0]]) / 2
Iz = np.diag([0.5, -0.5]).astype(complex)
B_vec = b_example / gamma
H_hf = (np.kron(hamiltonian(D, b_example), np.eye(2)) + A_par * np.kron(Sz, Iz)
        + A_perp * (np.kron(Sx, Ix) + np.kron(Sy, Iy))
        - gamma_N * np.kron(np.eye(3), B_vec[0] * Ix + B_vec[1] * Iy + B_vec[2] * Iz))
centres = np.linalg.eigvalsh(H_hf).reshape(3, 2).mean(axis=1)
bias_hf = recover_b(centres[1] - centres[0], centres[2] - centres[0], D) / gamma - B_hidden
misread = recover_b(exact_lines[0] + A_par / 2, exact_lines[1] + A_par / 2, D)
bias_misread = misread / gamma - B_hidden

g_difference = 0.001
b_aniso = b_example * np.array([1, 1, 1 + g_difference / g])
bias_g = recover_b(*lines_from_lowest(D, b_aniso), D) / gamma - B_hidden
assert max(abs(bias_E), abs(bias_hf), abs(bias_g)) < abs(bias_T)

# Aligned field above the level crossing: |0> is the middle level
B_high = 120.0
energies, states = np.linalg.eigh(hamiltonian(D, [0, 0, gamma * B_high]))
assert np.argmax(abs(states[1, :])) == 1
h1, h2 = sorted((energies[1] - energies[0], energies[2] - energies[1]))
B_wrong = recover_b(h1, h2, D) / gamma
B_right = recover_b(h1, h2, D, +1) / gamma
assert abs(B_right - B_high) < 1e-6 and abs(B_wrong - B_high) > 1

print(f"zero-field splitting D = {D:.1f} MHz")
print(f"g factor = {g:.3f}")
print(f"gamma = {gamma:.4f} MHz/mT")
print(f"lower line f1 = {f1:.1f} MHz")
print(f"upper line f2 = {f2:.1f} MHz")
print(f"f1^2 + f2^2 - f1 f2 = {q:.2f} MHz^2")
print(f"D^2 = {D**2:.2f} MHz^2")
print(f"b^2 = {b**2:.2f} MHz^2")
print(f"b = {b:.2f} MHz")
print(f"recovered field B = {B:.3f} mT")
print(f"recovered field B = {10 * B:.2f} G")
print(f"bz^2 = {bz2:.1f} MHz^2")
print(f"recovered angle to axis = {theta:.2f} deg")
print(f"hidden field = {B_hidden:.1f} mT")
print(f"hidden angle = {theta_hidden:.1f} deg")
print(f"weight of |0> in lowest level = {zero_weight:.4f}")
print(f"middle-level reading: b = {b_middle:.1f} MHz")
print(f"middle-level reading: B = {b_middle / gamma:.2f} mT")
print(f"aligned crossing field D/gamma = {D / gamma:.2f} mT")
print(f"half splitting / gamma = {(f2 - f1) / (2 * gamma):.3f} mT")
print("same 10 mT field at other angles:")
for angle in (0.0, 55.0, 90.0):
    a1, a2 = lines_from_lowest(D, tilted(b_hidden, angle))
    print(f" {angle:.0f} deg: f1 = {a1:.2f} MHz, f2 = {a2:.2f} MHz,"
          f" half splitting/gamma = {(a2 - a1) / (2 * gamma):.3f} mT,"
          f" recovered B = {recover_b(a1, a2, D) / gamma:.3f} mT")
print(f"db/df1 = {slope_f1:.3f} (no unit)")
print(f"db/df2 = {slope_f2:.3f} (no unit)")
print(f"db/dD = {slope_D:.3f} (no unit)")
print(f"largest error from 0.05 MHz line rounding = {rounding_bound:.4f} mT")
print(f"rough dD/dT = {D_slope:.3f} MHz/K, warming = {warming:.0f} K")
print(f"bias from warming, diagonalized = {bias_T:.4f} mT")
print(f"bias from warming, linear formula = {bias_T_formula:.4f} mT")
print(f"rough transverse strain E = {E:.1f} MHz")
print(f"bias from strain = {bias_E:.5f} mT")
print(f"false field from strain at B = 0: {false_field:.4f} mT")
print(f"rough 15N coupling: parallel {A_par:.2f} MHz, transverse {A_perp:.2f} MHz")
print(f"bias from hyperfine, line centres used = {bias_hf:.6f} mT")
print(f"bias if both lines read {A_par / 2:.2f} MHz high = {bias_misread:.4f} mT")
print(f"g difference parallel - transverse = {g_difference:.3f}")
print(f"bias from g anisotropy = {bias_g:.5f} mT")
print(f"aligned field above crossing = {B_high:.1f} mT")
print(f" lines from |0>: {h1:.2f} MHz and {h2:.2f} MHz")
print(f" lowest-level formula gives {B_wrong:.2f} mT (wrong)")
print(f" middle-level formula gives {B_right:.2f} mT")
print(f"worst relative error over random fields = {worst_relative:.1e}")
print(f"smallest |0> weight found for |bz| < D = {smallest_weight:.4f}")
print("all assertions hold")
```

Printed output:

```
zero-field splitting D = 2870.0 MHz
g factor = 2.003
gamma = 28.0345 MHz/mT
lower line f1 = 2736.9 MHz
upper line f2 = 3058.0 MHz
f1^2 + f2^2 - f1 f2 = 8472545.41 MHz^2
D^2 = 8236900.00 MHz^2
b^2 = 78548.47 MHz^2
b = 280.26 MHz
recovered field B = 9.997 mT
recovered field B = 99.97 G
bz^2 = 25856.4 MHz^2
recovered angle to axis = 54.99 deg
hidden field = 10.0 mT
hidden angle = 55.0 deg
weight of |0> in lowest level = 0.9937
middle-level reading: b = 2378.7 MHz
middle-level reading: B = 84.85 mT
aligned crossing field D/gamma = 102.37 mT
half splitting / gamma = 5.727 mT
same 10 mT field at other angles:
 0 deg: f1 = 2589.66 MHz, f2 = 3150.34 MHz, half splitting/gamma = 10.000 mT, recovered B = 10.000 mT
 55 deg: f1 = 2736.92 MHz, f2 = 3058.02 MHz, half splitting/gamma = 5.727 mT, recovered B = 10.000 mT
 90 deg: f1 = 2897.13 MHz, f2 = 2924.26 MHz, half splitting/gamma = 0.484 mT, recovered B = 10.000 mT
db/df1 = 1.437 (no unit)
db/df2 = 2.009 (no unit)
db/dD = -3.413 (no unit)
largest error from 0.05 MHz line rounding = 0.0061 mT
rough dD/dT = -0.074 MHz/K, warming = 10 K
bias from warming, diagonalized = -0.0905 mT
bias from warming, linear formula = -0.0901 mT
rough transverse strain E = 5.0 MHz
bias from strain = 0.00159 mT
false field from strain at B = 0: 0.1784 mT
rough 15N coupling: parallel 3.00 MHz, transverse 3.65 MHz
bias from hyperfine, line centres used = 0.000421 mT
bias if both lines read 1.50 MHz high = 0.1827 mT
g difference parallel - transverse = 0.001
bias from g anisotropy = 0.00164 mT
aligned field above crossing = 120.0 mT
 lines from |0>: 494.14 MHz and 6234.14 MHz
 lowest-level formula gives 108.57 mT (wrong)
 middle-level formula gives 120.00 mT
worst relative error over random fields = 4.6e-13
smallest |0> weight found for |bz| < D = 0.5150
all assertions hold
```
